# Brillouin–Wigner expansion in the zero-photon sector

**Conventions.** $H(t)=H(t+2\pi/\omega)$ is a Hermitian matrix of finite dimension with finitely many harmonics,
$$H(t)=\sum_n H_n e^{in\omega t},\qquad H_{-n}=H_n^\dagger .$$
The index $n$ is called the photon number. Orders are counted in $1/\omega$ at fixed $H_n$. The frequency is taken large enough for the expansions below to hold.

## Problem 1. The Floquet matrix

Insert $\psi(t)=e^{-i\varepsilon t/\hbar}\sum_m e^{im\omega t}u_m$ into the Schrödinger equation and find the equations for the $u_m$.

**Solution.** The time derivative gives
$$i\hbar\dot\psi=e^{-i\varepsilon t/\hbar}\sum_m(\varepsilon-m\hbar\omega)e^{im\omega t}u_m ,$$
and the Hamiltonian gives
$$H\psi=e^{-i\varepsilon t/\hbar}\sum_m e^{im\omega t}\sum_n H_{m-n}u_n .$$
Equating the coefficients of $e^{im\omega t}$,
$$\sum_n H_{m-n}u_n+m\hbar\omega\,u_m=\varepsilon u_m. \tag{1}$$
This is an eigenvalue problem for a matrix of blocks, with eigenvalue $\varepsilon$, the quasienergy.

## Problem 2. Eliminating the quasienergy

Write $u_m=\Omega_m u_0$ with $\Omega_0=1$. Find an $\varepsilon$-independent matrix acting on $u_0$ whose eigenvalues are quasienergies.

**Solution.** Row $m=0$ of (1) reads $H_{BW}u_0=\varepsilon u_0$ with
$$H_{BW}=\sum_n H_{-n}\Omega_n. \tag{2}$$
In row $m\neq0$ the right side is $\varepsilon\Omega_m u_0=\Omega_m(\varepsilon u_0)=\Omega_m H_{BW}u_0$. It is therefore sufficient to require
$$\Omega_m=\frac{1}{m\hbar\omega}\Big(\Omega_m H_{BW}-\sum_n H_{m-n}\Omega_n\Big),\qquad m\ne0. \tag{3}$$
Conversely, let (2) and (3) hold and let $H_{BW}\varphi=\varepsilon\varphi$. Then $u_m=\Omega_m\varphi$ satisfies every row of (1), so $\varepsilon$ is a quasienergy. The factor $H_{BW}$ stands to the right of $\Omega_m$, which fixes the operator order below.

## Problem 3. Solving to second order

Solve (3) with $\Omega_m=O(1/\omega)$ for $m\neq0$ and find $H_{BW}$ through order $\omega^{-2}$.

**Solution.** At lowest order $H_{BW}=H_0$, and the $n=0$ term of (3) gives
$$\Omega_m^{(1)}=-\frac{H_m}{m\hbar\omega}.$$
At the next order,
$$\Omega_m^{(2)}=\frac{1}{m\hbar\omega}\Big(\Omega^{(1)}_mH_0-\sum_{n\ne0}H_{m-n}\Omega^{(1)}_n\Big)
=\frac{1}{(\hbar\omega)^2}\Big(\sum_{n\neq0}\frac{H_{m-n}H_n}{mn}-\frac{H_mH_0}{m^2}\Big).$$
Insert both in (2). In the first-order term, $-\sum_{m\ne0} H_{-m}H_m/(m\hbar\omega)$, relabel $m=-n$. In the second-order term, rename the indices. The result is
$$\boxed{H_{BW}=H_0+\sum_{n\ne0}\frac{H_nH_{-n}}{n\hbar\omega}+\frac{1}{(\hbar\omega)^2}\Big[\sum_{n,m\ne0}\frac{H_{-n}H_{n-m}H_m}{nm}-\sum_{n\ne0}\frac{H_{-n}H_nH_0}{n^2}\Big]+O(\omega^{-3})} \tag{4}$$

## Problem 4. Hermiticity and the van Vleck form

Find the anti-Hermitian part of (4). Show that its eigenvalues agree through order $\omega^{-2}$ with those of the van Vleck Hamiltonian, which has the same terms of order $\omega^0$ and $\omega^{-1}$ and the second-order term
$$H^{(2)}_{vV}=\frac{1}{(\hbar\omega)^2}\Big[\sum_{n\neq0}\frac{[[H_{-n},H_0],H_n]}{2n^2}+\sum_{\substack{n,m\ne0\\ n\ne m}}\frac{[[H_{-n},H_{n-m}],H_m]}{3nm}\Big]. \tag{5}$$

**Solution.** Define $K=\sum_{n\ne0}H_{-n}H_n/n^2$, which is Hermitian. Each product $H_nH_{-n}$ is Hermitian. The adjoint of $H_{-n}H_{n-m}H_m$ is $H_{-m}H_{m-n}H_n$, so the double sum in (4) is Hermitian too. What remains is
$$H^{(2)}_{BW}-H^{(2)\dagger}_{BW}=-\frac{[K,H_0]}{(\hbar\omega)^2}.$$
Thus $H_{BW}$ is non-Hermitian at second order whenever $[K,H_0]\neq0$.

Now take $S=1+K/(2\hbar^2\omega^2)$. Then
$$SH_{BW}S^{-1}=H_{BW}+\frac{[K,H_0]}{2(\hbar\omega)^2}+O(\omega^{-3}),$$
with the Hermitian second-order part
$$\frac{1}{(\hbar\omega)^2}\Big[\sum_{n,m\ne0}\frac{H_{-n}H_{n-m}H_m}{nm}-\frac{KH_0+H_0K}{2}\Big]. \tag{6}$$

Expression (6) equals (5):

- **Terms containing $H_0$.** Expanding the first sum of (5) and using the symmetry $n\to-n$ gives $\sum_{n\ne0} H_{-n}H_0H_n/n^2-\tfrac12(KH_0+H_0K)$. These are the $n=m$ terms of (6) and its last term.
- **Terms without $H_0$.** Consider a product $H_aH_bH_c$ with $a+b+c=0$ and nonzero indices. Its coefficient from (5) is
$$\frac13\Big(-\frac{2}{ac}+\frac1{bc}+\frac1{ab}\Big)=\frac13\Big(-\frac2{ac}+\frac{a+c}{abc}\Big)=-\frac1{ac}.$$
In (6), $a=-n$ and $c=m$ give $1/(nm)=-1/(ac)$, the same coefficient.

Similarity preserves eigenvalues. After truncation at second order, $SH_{BW}S^{-1}$ and the van Vleck matrix differ by $O(\omega^{-3})$. The latter is Hermitian, so by the Bauer–Fike theorem the eigenvalues differ by $O(\omega^{-3})$ at most.

## Problem 5. Quasienergy of a spin in a rotating field

A model electron spin in a gate-defined semiconductor quantum dot obeys
$$H(t)=\frac{\hbar\Delta}{2}\sigma_z+\frac{\hbar b}{2}(\sigma_x\cos\omega t+\sigma_y\sin\omega t)+\hbar c\cos\omega t .$$
The last term is a gate modulation that shifts both spin levels equally. Let $\omega>\Delta>0$ and $b,c>0$. Find the quasienergies in closed form.

**Solution.** Set $\psi=e^{-i(c/\omega)\sin\omega t}\,e^{-i\omega t\sigma_z/2}\chi$. The first factor removes the gate term. The second turns the rotating field into a static one:
$$i\hbar\dot\chi=\frac\hbar2\big[(\Delta-\omega)\sigma_z+b\sigma_x\big]\chi .$$
The eigenvalues of this static matrix are $\pm\hbar R/2$ with $R=\sqrt{(\omega-\Delta)^2+b^2}$. The factor $e^{-i\omega t\sigma_z/2}$ changes sign after one period, while $e^{i\omega t/2}e^{-i\omega t\sigma_z/2}$ is periodic. The quasienergies are therefore $\pm\hbar R/2+\hbar\omega/2$ modulo $\hbar\omega$, or
$$\varepsilon_\pm=\pm\frac\hbar2(\omega-R). \tag{7}$$
These representatives tend to $\pm\hbar\Delta/2$ for $\omega\to\infty$. The gate amplitude $c$ has dropped out.

## Problem 6. The expansion checked on the driven spin

Apply (4) to this spin, compare with (7), and evaluate a numerical case.

**Solution.** With $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$ the rotating field is $\sigma_+e^{-i\omega t}+\sigma_-e^{i\omega t}$. The nonzero harmonics are
$$H_0=\frac{\hbar\Delta}2\sigma_z,\qquad H_1=\frac\hbar2(b\sigma_-+c),\qquad H_{-1}=\frac\hbar2(b\sigma_++c).$$

**First order.**
$$\frac{[H_1,H_{-1}]}{\hbar\omega}=\frac{\hbar b^2}{4\omega}[\sigma_-,\sigma_+]=-\frac{\hbar b^2}{4\omega}\sigma_z .$$

**Second order.** Since $H_{\pm2}=0$, the terms with $n=m=\pm1$ remain:
$$H_{-1}H_0H_1+H_1H_0H_{-1}=\frac{\hbar^3\Delta}{8}(2c^2-b^2)\sigma_z,\qquad K=\frac{\hbar^2}{4}(b^2+2c^2+2bc\,\sigma_x).$$
With $\sigma_x\sigma_z=-i\sigma_y$,
$$H^{(2)}_{BW}=-\frac{\hbar\Delta b}{4\omega^2}(b\sigma_z-ic\,\sigma_y).$$

**Sum.**
$$H_{BW}=\frac\hbar2(Z\sigma_z+iY\sigma_y),\qquad Z=\Delta-\frac{b^2}{2\omega}-\frac{b^2\Delta}{2\omega^2},\qquad Y=\frac{\Delta bc}{2\omega^2}.$$
The $\sigma_y$ term is anti-Hermitian. It is absent from the van Vleck matrix, which is $\hbar Z\sigma_z/2$. The Brillouin–Wigner eigenvalues are $\pm\tfrac\hbar2\sqrt{Z^2-Y^2}$. Because $Y^2\propto\omega^{-4}$, they differ from $\pm\hbar Z/2$ at order $\omega^{-4}$.

**Comparison.** Expanding (7) in $1/\omega$,
$$\varepsilon_+=\frac\hbar2\Big(\Delta-\frac{b^2}{2\omega}-\frac{b^2\Delta}{2\omega^2}\Big)+\frac{\hbar b^2(b^2-4\Delta^2)}{16\,\omega^3}+O(\omega^{-4}).$$
Both truncated Hamiltonians reproduce the quasienergy through order $\omega^{-2}$, and for $b\neq2\Delta$ the $\omega^{-3}$ term is the leading error of both.

**Numbers.** Take assumed angular frequencies $\omega=$ 20 ns⁻¹, $\Delta=$ 2 ns⁻¹, $b=$ 3 ns⁻¹ and $c=$ 4 ns⁻¹. The upper level, as $\varepsilon_+/\hbar$, is:

- $H_0$ alone: 1.0000 ns⁻¹
- through first order: 0.88750 ns⁻¹
- Brillouin–Wigner through second order: 0.87612 ns⁻¹
- van Vleck through second order: 0.87625 ns⁻¹
- closed form (7): 0.87586 ns⁻¹

The Brillouin–Wigner value deviates from (7) by 2.7 × 10⁻⁴ ns⁻¹, against 0.012 ns⁻¹ at first order. The eigenvalues are real and close to the quasienergies although the matrix is non-Hermitian, with $Y=$ 0.030 ns⁻¹.